Closing a selectively grown stripe into a ridge with {111} facets

PROBLEM

A crystal with the diamond structure is grown through a long window in a mask. The substrate surface is (001), the window is w = 100 nm wide, and its long edges run along [1 −1 0]. Nothing grows on the mask. From the start of growth the stripe is bounded by two {111} facets, which begin at the window edges and lean inward. Between them lies a flat (001) top. The top grows upward, while the facets are stationary: their growth rate along their own normals is zero.

(a) Show that the facets make an angle of 54.7 degrees with the substrate, and that they meet it along the window edges.

(b) Find the width b of the flat top when the stripe has reached height h.

(c) Show that the stripe closes into a ridge whose final height is about 71 nm.

(d) The top grows at the constant rate R = 10 nm/min. How long does closure take, and what is the cross-section area of the ridge?

(e) Suppose that an atom sticks if, and only if, it finds at least two bonds to atoms of the crystal. Show that this rule makes the {111} facets stationary while the (001) top grows. Find the height of the ridge for a lattice constant a = 0.5 nm.

Conventions. The cross-section is taken far from the ends of the stripe. The coordinate x runs across the stripe, with x = 0 at its centre; y runs upward from the plane in which the facets begin. The mask is thin, so this plane is the substrate surface. Widths are measured along x. The angle θ is the one between a facet and the substrate, measured inside the crystal. No other facets appear, and no material is etched away or moved along the surface after it has been built in. The values of w, R and a are round model parameters.


HINTS

For (a): the angle between two planes can be found from their normals. The line in which they meet is perpendicular to both normals.

For (b): a stationary facet is a fixed plane. Write the equation of the line it makes in the cross-section, and ask where that line is at height h.

For (c): what is b at the moment of closure? After that moment, which surfaces are left, and how fast do they grow?

For (d): the area can be found by adding up thin horizontal slices of width b.

For (e): sort the atoms into layers parallel to (001). Each atom has two bonds to the layer below. Find the direction in which these two lower neighbours are separated, and compare one layer with the next. Then count rows.


SOLUTION

(a) The facet angle

In a cubic crystal the direction [hkl] is normal to the plane (hkl). The angle between (111) and (001) is therefore the angle between the vectors (1, 1, 1) and (0, 0, 1). Their scalar product is 1 and their lengths are √3 and 1, so

cos θ = 1/√3 = 0.5774.

It follows that

sin θ = √(1 − 1/3) = √(2/3),

tan θ = sin θ / cos θ = √(2/3) · √3 = √2 = 1.4142,

and θ = 54.74 degrees.

The line common to both planes is perpendicular to both normals, so it lies along their vector product:

(0, 0, 1) × (1, 1, 1) = (−1, 1, 0).

This is the direction [1 −1 0] with its sign reversed, which is the same line. A (111) facet can thus follow the window edge without steps or kinks. The facet on the other side is (−1 −1 1). Its normal has the same upward component, so it has the same angle, and its horizontal component points the opposite way. The cross-section is symmetric about x = 0.

The orientation of the window matters here. If its edges ran in another direction, these two planes could not bound the stripe along straight edges, and the problem would have to be posed again with other facets.

(b) The width of the flat top

In the cross-section the outward normal of the right-hand facet is (sin θ, cos θ). The facet passes through the window edge, the point x = w/2, y = 0. Its equation is therefore

x sin θ + y cos θ = (w/2) sin θ.

Dividing by sin θ and solving for x gives

x = w/2 − y/tan θ.

Because the facet is stationary, this line does not move. The growing top extends to the line, so at y = h its right-hand end is at w/2 − h/tan θ. By symmetry its left-hand end is at −w/2 + h/tan θ. The difference is the width:

b(h) = w − 2h/tan θ.

The factor 2 comes from the two facets. With tan θ = √2, the top loses 2/√2 = √2 nm of width for each nanometre of height. For the 100 nm stripe this gives

h = 20 nm: b = 71.7 nm,
h = 40 nm: b = 43.4 nm,
h = 60 nm: b = 15.1 nm.

If growth is stopped at one of these heights, the cross-section is a trapezium with a flat top of the width listed.

A stationary facet does get longer: its upper edge moves up and inward as the top rises. What stands still is the plane, not the edge. New facet area is exposed at the rim of each new layer, and no material is added to the facet already there.

(c) The final height

The top disappears when b(H) = 0:

w − 2H/tan θ = 0.

Solving for H and inserting tan θ = √2,

H = (w/2) tan θ = w/√2.

For w = 100 nm,

H = 50 nm × 1.4142 = 70.7 nm,

or about 71 nm. The half-width enters because each facet has to cross half the window before it meets the other.

To see that this height is final, look at what is left after closure. The surface now consists of two {111} facets that meet in a line, and both have zero growth rate. The (001) surface, the only one that was growing, has gone. Within the stated assumptions nothing can grow any more, even if the supply of material continues.

The growth rate of the top does not appear in H. The width b depends on the height reached and not on the time taken to reach it. The rate may therefore vary during growth, provided that it is the same across the top and that growth lasts long enough to reach closure.

The height is proportional to the window width: a window half as wide gives a ridge half as high. An error of 1 nm in the width changes the height by 1/√2, or about 0.7 nm. For the angle, differentiation gives

dH/dθ = (w/2)/cos²θ = 50 nm × 3 = 150 nm per radian,

which is about 2.6 nm per degree. Using the rounded angle of 54.7 degrees instead of 54.74 degrees gives 70.62 nm instead of 70.71 nm, a difference of no importance here.

The height is counted from the plane in which the facets begin. If a thick mask with vertical walls is first filled to its upper surface with a flat top, and the facets begin there, the filled depth has to be added to obtain the height above the substrate. If the facets begin at the bottom of the window, nothing is added.

(d) Time and cross-section area

At a constant top rate, h = Rt. Closure occurs when h = H, so

t = H/R = 70.71 nm / (10 nm/min) = 7.07 min.

For the area, a slice of thickness dh' at height h' has the area b(h') dh'. Up to height h the total is

A(h) = ∫₀ʰ (w − 2h'/tan θ) dh' = wh − h²/tan θ.

From part (c), 1/tan θ = w/(2H). Hence

A(h) = wh − wh²/(2H),

and at closure

A(H) = wH − wH/2 = wH/2.

This is the area of a triangle with base w and height H, as it must be. Its value is

A(H) = 100 nm × 70.71 nm / 2 = 3536 nm².

A constant top rate implies that the stripe takes up less and less material. The area grows at the rate bR, which falls to zero together with b. The first variation treats the opposite case, in which the uptake is constant.

(e) Why the facets can stand still

So far the zero growth rate of the facets has been an assumption. The two-bond rule is a simple model that produces it.

In the diamond structure there are two kinds of site. An atom of the first kind has its four neighbours at

(a/4)(1, 1, 1), (a/4)(−1, −1, 1), (a/4)(1, −1, −1), (a/4)(−1, 1, −1).

For an atom of the second kind all four vectors are reversed. Layers parallel to (001) are a/4 apart and contain the two kinds in turn. Every bond joins neighbouring layers, and every atom has two bonds upward and two downward.

For an atom of the second kind the downward bonds are (a/4)(−1, −1, −1) and (a/4)(1, 1, −1). The two lower neighbours are separated by (a/2)(1, 1, 0), which points across the stripe and has the length a/√2. For an atom of the first kind the downward bonds are the last two in the list above. The lower neighbours are then separated by (a/2)(1, −1, 0), along the stripe.

Now let the surface layer of the substrate be of the first kind, with N rows of atoms exposed in the window. The rows run along the stripe and are a/√2 apart. An atom above a complete (001) layer finds its two lower neighbours and sticks, so the top grows. At the sides the two kinds of layer behave differently:

1. In a layer of the second kind, each new row rests on two neighbouring rows below. N rows can carry N − 1 rows.

2. In a layer of the first kind, each new row rests on a single row below, since both lower neighbours belong to that row. N − 1 rows can carry N − 1 rows.

Two layers together add the height a/2 and lose one row. Half a row spacing, a/(2√2), is lost on each side. The slope of the sides is therefore

(a/2) / (a/(2√2)) = √2 = tan θ,

which is the slope of a {111} facet.

It remains to show that no atom can stick outside this shape. Suppose one did, and take the first to do so. It has at most one lower neighbour in the crystal; otherwise its site would have been counted in the shape. It could gain a second bond from an atom above it. That atom would have to belong to the shape, since no other outside atom has yet stuck. But every atom of the shape above the substrate has both its lower neighbours in the shape or in the exposed substrate rows, so the outside site cannot be one of them. The first outside atom thus finds at most one bond and does not stick. Hence there is no first outside atom, and the facets are stationary. The argument does not depend on the order in which atoms arrive.

The final height follows by counting. Layers 1 and 2 have N − 1 rows, layers 3 and 4 have N − 2 rows, and so on. The last two layers, with one row each, are numbers 2N − 3 and 2N − 2. The next layer would need two rows to rest on, so growth ends. The height is

(2N − 2)(a/4) = (N − 1)a/2.

With a = 0.5 nm the row spacing is 0.354 nm, and 100 nm holds N = 283 rows to the nearest whole number. The ridge height is

282 × 0.25 nm = 70.5 nm.

This is 0.2 nm below the continuum value, less than half a lattice constant. The number of rows summed over all layers is

2[(N − 1) + (N − 2) + ... + 1] = N(N − 1) = 283 × 282 = 79 806.

An atom occupies the volume a³/8, because the cubic cell holds eight atoms. Atoms in a row are a/√2 apart, so each row contributes the area (a³/8)/(a/√2) = √2 a²/8 = 0.0442 nm² to the cross-section. The total is 3527 nm², which is 0.2% below the continuum area. These numbers hold for a surface layer of the first kind. If it is of the second kind, the first new layer keeps all N rows, and the ridge is one layer, or a/4 = 0.125 nm, higher.

The rule is an idealization. It leaves out atoms that detach or diffuse, the rearrangement of surface bonds, and the possibility that several atoms together start a new layer on a facet. If such layers form and spread over the facet, its growth rate is no longer zero. The second variation shows the consequence for a constant facet rate.


VARIATION 1: CONSTANT SUPPLY TO THE STRIPE

Let the stripe take up a constant amount of material per unit time, all of it built into the top. The top rate is R = 10 nm/min at the start, when the top has its full width. Find the closure time and the final height.

The cross-section area now grows at the constant rate Rw, so that b dh/dt = Rw. The top must speed up as it narrows:

dh/dt = Rw/b.

The area at time t is Rwt. Setting this equal to A(h) from part (d) and dividing by w gives

h − h²/(2H) = Rt.

At closure h = H, and the left-hand side is H/2. Hence

t_c = H/(2R) = 70.71 nm / (20 nm/min) = 3.54 min.

This is half the time found for a constant top rate. The height is still 70.7 nm, since the relation between b and h is unchanged.

The course of the growth follows if the equation is multiplied by 2/H and both sides are subtracted from 1:

1 − 2h/H + h²/H² = 1 − 2Rt/H.

The left-hand side is (1 − h/H)², and b = w(1 − h/H), so

b/w = √(1 − t/t_c).

The top has half its initial width, and the stripe half its final height, at t = (3/4)t_c. The second half of the height takes one quarter of the time.

Near closure the model asks for too much. When b has fallen to 1% of w, the top rate is 100R, or 1000 nm/min, and it grows without limit as b goes to zero. A real surface cannot take up atoms at an unlimited rate, so the assumption of constant uptake must fail before closure. If the top then simply grows more slowly, closure comes later and the height is unchanged. If the surplus material makes the facets grow, the height does change.


VARIATION 2: FACETS THAT CREEP

Let each facet advance along its outward normal at a small constant rate v, while the top rises at the constant rate R. The feet of the facets may slide outward over the mask. Find the height at closure, and decide whether it is final.

A plane that moves along its unit normal by the distance vt has vt added to the right-hand side of its equation:

x sin θ + y cos θ = (w/2) sin θ + vt.

At y = 0 this gives x = w/2 + vt/sin θ, the position of the foot on the mask. At the top, y = Rt, the half-width is

x = w/2 + vt/sin θ − Rt cos θ/sin θ.

Doubling it gives the full width:

b(t) = w − 2t(R cos θ − v)/sin θ.

The top narrows if v < R cos θ. Setting b = 0 then gives the closure time

t = w sin θ / [2(R cos θ − v)].

The height at closure is Rt. Dividing numerator and denominator by R cos θ gives

h_c = (w/2) tan θ / [1 − v/(R cos θ)] = H / [1 − v/(R cos θ)].

For v = 0 this is the earlier result. For v = 0.01R,

h_c = 70.71 nm / (1 − 0.01/0.5774) = 71.96 nm,

and for v = 0.10R,

h_c = 70.71 nm / (1 − 0.10/0.5774) = 85.52 nm.

A facet rate of 1% of the top rate thus raises the closing height by 1.8%, and one of 10% raises it by 21%. For the closing height to round to 71 nm it must stay below 71.5 nm, which requires v to be less than about 0.6% of R.

The closing height is no longer final. After closure the ridge line lies on both facets at x = 0. Putting x = 0 in the facet equation gives

y = (w/2) tan θ + vt/cos θ,

so the ridge goes on rising at the rate v/cos θ. For v = 0.01R = 0.1 nm/min this is 0.173 nm/min, or 1.7 nm in ten minutes. The ridge has a final height if v = 0, or if growth is stopped from outside.

At v = R cos θ = 0.577R the top keeps its width and never closes. For a still larger v it widens. With v = 0.60R, the width after 5 min is

b = 100 nm + 2 × 5 min × (6 − 5.774) nm/min / √(2/3) = 102.8 nm.

Inward-leaning facets are therefore not enough to make a stripe close. They must also grow more slowly than R cos θ, the component of the top's velocity along the facet normal.

Numerical values quoted here were computed with a short program.
